# k-Point CCSD: Momentum Conservation, Cost and Energy per Cell: a numerical check

```python
# Result under test: CCSD for a crystal on a mesh of N crystal momenta.
# With Bloch orbitals normalized over the N-cell supercell,
#   integral = vhat / N,  doubles amplitude = that / N,
# both nonzero only if momentum is conserved modulo a reciprocal lattice vector.
# Then there are N^3 doubles blocks, contractions cost N^4 block products,
# every free momentum sum carries 1/N, and the energy per cell is intensive.
# Model: chain with sites A, B per cell, two electrons per cell, energies in
# hartree. Momenta are integers n, meaning k = 2 pi n / N per lattice constant.
# Spin orbitals per k: 0,1 = occupied band (up, down); 2,3 = virtual band.
# Four-index arrays are stored as [k1,k2,k3,p,q,r,s], k4 = k1+k2-k3 modulo N.
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, ci, ao2mo

HOP_IN, HOP_OUT, OFFSET = 0.10, 0.04, 0.03
U_SITE, V_IN, V_OUT = 0.20, 0.08, 0.05
EV = physical_constants['Hartree energy in eV'][0]
O, V = slice(0, 2), slice(2, 4)
ein = np.einsum


def chain(N, hop_out=HOP_OUT, v_out=V_OUT):
    """Real-space one-electron matrix and density-density repulsion."""
    h = np.zeros((2 * N, 2 * N))
    rep = U_SITE * np.eye(2 * N)
    for cell in range(N):
        a, b, nxt = 2 * cell, 2 * cell + 1, (2 * cell + 2) % (2 * N)
        h[a, a] += OFFSET
        h[b, b] -= OFFSET
        for p, q, hop, v in ((a, b, HOP_IN, V_IN), (b, nxt, hop_out, v_out)):
            h[p, q] -= hop
            h[q, p] -= hop
            rep[p, q] += v
            rep[q, p] += v
    return h, rep


def lattice_ft(mat):
    """Sum over cell distance D of mat(D) exp(-i k D)."""
    N = len(mat) // 2
    n = np.arange(N)
    phase = np.exp(-2j * np.pi * np.outer(n, n) / N)
    return ein('kD,Dst->kst', phase, mat.reshape(N, 2, N, 2)[:, :, 0, :])


def hartree_fock(h, rep):
    """Translation-invariant closed-shell mean field."""
    N = len(h) // 2
    n = np.arange(N)
    phase = np.exp(2j * np.pi * np.outer(n, n) / N) / np.sqrt(N)
    fock, old = h.copy(), np.zeros_like(h)
    for _ in range(1000):
        eps, u = np.linalg.eigh(lattice_ft(fock))
        C = ein('Rk,ksn->Rskn', phase, u).reshape(2 * N, 2 * N)
        occ = C[:, 0::2]
        dm = 2 * (occ @ occ.conj().T).real
        fock = h + np.diag(rep @ np.diag(dm)) - 0.5 * rep * dm
        if abs(dm - old).max() < 1e-13:
            break
        old = dm
    assert abs(dm - old).max() < 1e-11
    energy = 0.5 * np.sum((h + fock) * dm) / N
    return energy, eps, u, C, dm


def scaled_integrals(rep, u):
    """vhat for spatial Bloch orbitals from the one-cell formula."""
    N = len(u)
    x, y, z = np.indices((N,) * 3)
    vq = lattice_ft(rep)[(x - z) % N]
    return ein('xsp,yuq,xyzsu,zsr,xyzut->xyzpqrt', u.conj(), u.conj(), vq,
               u, u[(x + y - z) % N], optimize=True)


def spin_antisym(v):
    N = len(v)
    one = np.eye(2)
    big = ein('xyzpqrs,ac,bd->xyzpaqbrcsd', v, one, one)
    big = big.reshape((N,) * 3 + (4,) * 4)
    x, y, z = np.indices((N,) * 3)
    return big - big[x, y, (x + y - z) % N].swapaxes(5, 6)


def k_ccsd(h, u, eps, v):
    """Momentum-blocked CCSD; returns energy per cell, singles, scaled doubles."""
    N = len(u)
    hk = ein('ksp,kst,ktq->kpq', u.conj(), lattice_ft(h), u)
    hk = np.kron(hk, np.eye(2))
    e = np.repeat(eps, 2, axis=1)
    x, y, z = np.indices((N,) * 3)
    s = (x + y - z) % N
    r = (y + z - x) % N
    x2, y2 = np.indices((N, N))
    k1, k2, k3, k4 = np.indices((N,) * 4)
    d = (k1 + k2 - k4) % N
    dr = (k1 + k4 - k3) % N
    jr = (k1 + k2 - k3) % N
    cr = (k3 + k4 - k1) % N
    den1 = e[:, None, O] - e[:, V, None]
    ea, eb, ei, ej = e[x][..., V], e[y][..., V], e[z][..., O], e[s][..., O]
    den2 = (ei[..., None, None, :, None] + ej[..., None, None, None, :]
            - ea[..., :, None, None, None] - eb[..., None, :, None, None])
    t1 = np.zeros((N, 2, 2), complex)
    T = np.zeros((N,) * 3 + (2,) * 4, complex)
    for step in range(500):
        shift = np.zeros((N, 4, 4), complex)
        shift[:, V, O] = t1
        X, Y = np.eye(4) - shift, np.eye(4) + shift
        hd = X @ hk @ Y
        w = ein('xpP,yqQ,xyzPQRS,zRr,xyzSs->xyzpqrs', X, X, v, Y, Y[s],
                optimize=True)
        f = hd + ein('xypmqm->xpq', w[x2, y2, x2][..., :, O, :, O]) / N
        if step == 0:
            # mean field recovered from scaled integrals with weight 1/N
            assert np.allclose(f, [np.diag(row) for row in e], atol=1e-9)
        oovv = w[..., O, O, V, V]
        energy = 0.5 * ein('xii->', (hd + f)[:, O, O]) / N
        energy += 0.25 * ein('xyzklcd,xyzcdkl->', oovv, T[z, s, x]) / N**3
        # singles residual
        R1 = f[:, V, O] + ein('ykc,xyacik->xai', f[:, O, V], T[x2, y2, x2]) / N
        R1 = R1 + 0.5 / N**2 * ein('xyzakcd,xyzcdik->xai',
                                   w[..., V, O, V, V], T[z, s, x])
        R1 -= 0.5 / N**2 * ein('xyzklic,xyzackl->xai',
                               w[..., O, O, O, V][y, z, x], T[x, r, y])
        # one-body and two-body intermediates
        Fv = f[:, V, V] - 0.5 / N**2 * ein('xyzklcd,xyzbdkl->xbc',
                                           oovv[y, z, x], T[x, r, y])
        Fo = f[:, O, O] + 0.5 / N**2 * ein('xyzklcd,xyzcdjl->xkj',
                                           oovv, T[z, s, x])
        Woo = w[..., O, O, O, O] + 0.5 / N * ein(
            'xyzwklcd,xyzwcdij->xyzklij', oovv[k1, k2, k4], T[k4, d, k3])
        Wr = w[..., O, V, V, O] + 0.5 / N * ein(
            'xyzwklcd,xyzwbdjl->xyzkbcj', oovv[k1, k4, k3], T[k2, dr, jr])
        # doubles residual, multiplied by N

        def swap_ab(A):
            return A.transpose(1, 0, 2, 4, 3, 5, 6)

        def swap_ij(A):
            return A[x, y, s].swapaxes(5, 6)

        R2 = w[..., V, V, O, O] + 0.5 / N * ein(
            'xyzwabcd,xyzwcdij->xyzabij',
            w[..., V, V, V, V][k1, k2, k4], T[k4, d, k3])
        R2 = R2 + 0.5 / N * ein('xyzwklij,xyzwabkl->xyzabij',
                                Woo[k4, d, k3], T[k1, k2, k4])
        A = ein('ybc,xyzacij->xyzabij', Fv, T)
        R2 = R2 + A - swap_ab(A)
        A = ein('xyzkj,xyzabik->xyzabij', Fo[s], T)
        R2 = R2 - A + swap_ij(A)
        A = ein('xyzwkbcj,xyzwacik->xyzabij', Wr[k4, k2, cr],
                T[k1, cr, k3]) / N
        A = A - swap_ab(A)
        R2 = R2 + A - swap_ij(A)
        if max(abs(R1).max(), abs(R2).max()) < 1e-10:
            assert abs(energy.imag) < 1e-10
            return energy.real, t1, T
        t1 = t1 + R1 / den1
        T = T + R2 / den2
    raise AssertionError('blocked CCSD did not converge')


def solve(N, **kw):
    h, rep = chain(N, **kw)
    ehf, eps, u, C, dm = hartree_fock(h, rep)
    vs = scaled_integrals(rep, u)
    v = spin_antisym(vs)
    ecc, t1, T = k_ccsd(h, u, eps, v)
    return dict(h=h, rep=rep, ehf=ehf, eps=eps, u=u, C=C, dm=dm,
                vs=vs, v=v, ecc=ecc, t1=t1, T=T)


def supercell_mean_field(res):
    """Real-space supercell handed to an independent code, no k labels."""
    M = len(res['h'])
    mol = gto.M(verbose=0)
    mol.nelectron = M
    mol.incore_anyway = True
    eri = np.zeros((M,) * 4)
    for p in range(M):
        for q in range(M):
            eri[p, p, q, q] = res['rep'][p, q]
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.get_hcore = lambda *args: res['h']
    mf.get_ovlp = lambda *args: np.eye(M)
    mf._eri = ao2mo.restore(8, eri, M)
    mf.conv_tol = 1e-12
    mf.kernel(dm0=res['dm'])
    assert mf.converged
    return mf


def supercell_ccsd(mf):
    mycc = cc.CCSD(mf)
    mycc.conv_tol, mycc.conv_tol_normt, mycc.max_cycle = 1e-11, 1e-9, 300
    mycc.kernel()
    assert mycc.converged
    return mycc


def fock_space_check(res):
    """Apply exp(-T) H exp(T) to the reference in the complete Fock space."""
    N = len(res['u'])
    M = 2 * N
    low = sp.csr_matrix([[0., 1.], [0., 0.]])
    par = sp.csr_matrix([[1., 0.], [0., -1.]])
    site = []
    for m in range(2 * M):
        op = sp.identity(1, format='csr')
        for n in range(2 * M):
            fac = par if n < m else low if n == m else sp.identity(2)
            op = sp.kron(op, fac, format='csr')
        site.append(op)
    num = [sum(site[2 * p + g].T @ site[2 * p + g] for g in (0, 1))
           for p in range(M)]
    H = sp.csr_matrix(site[0].shape)
    for p in range(M):
        H = H - 0.5 * res['rep'][p, p] * num[p]
        for q in range(M):
            H = H + 0.5 * res['rep'][p, q] * (num[p] @ num[q])
            for g in (0, 1):
                H = H + res['h'][p, q] * (site[2*p + g].T @ site[2*q + g])
    cre = {(k, p): sum(res['C'][q, 2 * k + p // 2] * site[2 * q + p % 2].T
                       for q in range(M)).tocsr()
           for k in range(N) for p in range(4)}
    ann = {key: op.conj().T.tocsr() for key, op in cre.items()}
    virt = [key for key in cre if key[1] > 1]
    occ = [key for key in cre if key[1] < 2]
    Top = sp.csr_matrix(H.shape, dtype=complex)
    for A in virt:
        for I in occ:
            if A[0] == I[0]:
                Top = Top + res['t1'][A[0], A[1]-2, I[1]] * (cre[A] @ ann[I])
            for B in virt:
                for J in occ:
                    if (A[0] + B[0] - I[0] - J[0]) % N == 0:
                        amp = res['T'][A[0], B[0], I[0], A[1]-2, B[1]-2,
                                       I[1], J[1]] / N
                        Top = Top + 0.25 * amp * (
                            cre[A] @ cre[B] @ ann[J] @ ann[I])
    ref = np.zeros(H.shape[0], complex)
    ref[0] = 1
    for I in occ:
        ref = cre[I] @ ref

    def exponential(sign, vec):
        total, term = vec.copy(), vec
        for n in range(1, 2 * N + 1):
            term = sign * (Top @ term) / n
            total = total + term
        return total

    chi = exponential(-1, H @ exponential(1, ref))
    energy = np.vdot(ref, chi).real / N
    worst = 0.0
    for A in virt:
        for I in occ:
            single = cre[A] @ (ann[I] @ ref)
            worst = max(worst, abs(np.vdot(single, chi)))
            for B in virt:
                for J in occ:
                    double = cre[B] @ (ann[J] @ single)
                    worst = max(worst, abs(np.vdot(double, chi)))
    count = sum(num).diagonal()
    sector = np.where(abs(count - 2 * N) < 0.5)[0]
    exact = np.linalg.eigvalsh(H.toarray()[np.ix_(sector, sector)])[0] / N
    return energy, worst, exact


print('Model parameters (hartree)')
print(f'hopping in cell {HOP_IN:.2f}, between cells {HOP_OUT:.2f}')
print(f'site offset +/-{OFFSET:.2f}, on-site repulsion {U_SITE:.2f}')
print(f'neighbour repulsion in cell {V_IN:.2f}, between cells {V_OUT:.2f}')

# Energies per cell against mesh size; scaled amplitude with all momenta zero.
runs = {N: solve(N) for N in range(1, 9)}
print('N_k, E_HF/cell, E_corr/cell, E_CCSD/cell (hartree), |that(Gamma)|')
gamma = {}
for N, res in runs.items():
    gamma[N] = abs(res['T'][0, 0, 0, 0, 1, 0, 1])
    print(f"{N} {res['ehf']:.8f} {res['ecc'] - res['ehf']:.8f} "
          f"{res['ecc']:.8f} {gamma[N]:.6f}")
corr = {N: res['ecc'] - res['ehf'] for N, res in runs.items()}
assert abs(runs[8]['ecc'] - runs[7]['ecc']) < 0.1 * abs(
    runs[3]['ecc'] - runs[2]['ecc'])
assert abs(corr[8] - corr[7]) < 0.1 * abs(corr[2] - corr[1])
assert abs(gamma[8] / gamma[7] - 1) < 0.01
print(f'E_CCSD/cell change from N_k=7 to 8: '
      f"{runs[8]['ecc'] - runs[7]['ecc']:.2e} hartree")
print(f'E_corr/cell at N_k=8: {corr[8] * EV:.5f} eV')
print(f"E_CCSD/cell at N_k=8: {runs[8]['ecc'] * EV:.5f} eV")
print(f'supercell amplitude |that|/N_k at Gamma: N_k=4 {gamma[4] / 4:.6f}, '
      f'N_k=8 {gamma[8] / 8:.6f}')
gap = runs[8]['eps'][:, 1].min() - runs[8]['eps'][:, 0].max()
assert gap > 0
print(f'HF band gap at N_k=8: {gap:.5f} hartree')

# Supercell CCSD without momentum labels.
for N in (2, 3, 4):
    res = runs[N]
    mf = supercell_mean_field(res)
    big = supercell_ccsd(mf)
    assert abs(mf.e_tot / N - res['ehf']) < 1e-9
    assert abs(big.e_tot / N - res['ecc']) < 1e-8
    print(f'supercell CCSD, {N} cells: total {big.e_tot:.8f}, '
          f'per cell {big.e_tot / N:.8f} hartree')

# Every integral and amplitude of the four-cell supercell in the Bloch basis.
N = 4
res = runs[N]
C = res['C']
full = ein('ap,bq,ab,ar,bs->pqrs', C.conj(), C.conj(), res['rep'], C, C,
           optimize=True)
full = full.reshape((N, 2) * 4).transpose(0, 2, 4, 6, 1, 3, 5, 7)
x, y, z = np.indices((N,) * 3)
s = (x + y - z) % N
rebuilt = np.zeros_like(full)
rebuilt[x, y, z, s] = res['vs'] / N
assert abs(full - rebuilt).max() < 1e-12
Uo = C[:, 0::2].conj().T @ mf.mo_coeff[:, :N]
Uv = C[:, 1::2].conj().T @ mf.mo_coeff[:, N:]
t2 = ein('Aa,Bb,ijab,Ii,Jj->ABIJ', Uv, Uv, big.t2, Uo.conj(), Uo.conj(),
         optimize=True)
t1 = ein('Aa,ia,Ii->AI', Uv, big.t1, Uo.conj())
blocked = np.zeros_like(t2)
blocked[x, y, z, s] = res['T'][..., 0, 1, 0, 1] / N
assert abs(t2 - blocked).max() < 1e-6
assert abs(t1 - np.diag(res['t1'][:, 0, 0])).max() < 1e-6
assert abs(t1).max() > 1e-4
print(f'largest supercell single amplitude, N_k=4: {abs(t1).max():.6f}')
print(f'smallest allowed |that|, N_k=4: {N * abs(t2[x, y, z, s]).min():.6f}')
forbidden = t2.copy()
forbidden[x, y, z, s] = 0
print(f'largest forbidden |that|, N_k=4: {N * abs(forbidden).max():.0e}')

# Count work from tensors computed without imposing conservation.
mv = (N * abs(full).max(axis=(4, 5, 6, 7)) > 1e-5).astype(int)
mt = (N * abs(t2) > 1e-5).astype(int)
n_blocks = mt.sum()
n_ladder = ein('abcd,cdij->', mv, mt)
n_ring = ein('kbcj,acik->', mv, mt)
n_naive = ein('klcd,cdij,abkl->', mv, mt, mt, optimize=True)
n_dense = ein('abcd,cdij->', np.ones_like(mv), np.ones_like(mt))
assert n_blocks == N**3 and n_ladder == N**4 and n_ring == N**4
assert n_naive == N**5
print(f'N_k=4 doubles blocks: nonzero {n_blocks} of {mt.size}')
print(f'N_k=4 block products: ladder {n_ladder}, ring {n_ring}')
print(f'N_k=4 unfactorized quadratic term {n_naive}, '
      f'ladder without symmetry {n_dense}')

# Blocks that conserve momentum only through a nonzero reciprocal vector.
# The labels -2..2 are symmetric under k -> -k, so the truncated Hamiltonian
# keeps time reversal and its coupled-cluster energy stays real.
N = 5
res = runs[N]
x, y, z = np.indices((N,) * 3)
label = (np.arange(N) + N // 2) % N - N // 2
normal = label[x] + label[y] - label[z] == label[(x + y - z) % N]
assert np.array_equal(normal, normal[-x % N, -y % N, -z % N])
e_no_umklapp = k_ccsd(res['h'], res['u'], res['eps'],
                      res['v'] * normal[..., None, None, None, None])[0]
assert abs(e_no_umklapp - res['ecc']) > 1e-5
print(f'N_k=5 blocks with G not zero (labels {label.min()}..{label.max()}): '
      f'{np.sum(~normal)} of {normal.size}')
print(f"N_k=5 E_corr/cell without them: {e_no_umklapp - res['ehf']:.8f}, "
      f'with them: {corr[N]:.8f} hartree')

# Projected coupled-cluster equations from their definition, two cells.
e_fock, residual, e_exact = fock_space_check(runs[2])
assert abs(e_fock - runs[2]['ecc']) < 1e-9 and residual < 1e-8
print(f'N_k=2 Fock-space CCSD energy/cell: {e_fock:.8f} hartree')
print(f'N_k=2 largest projected residual: {residual:.0e} hartree')
print(f'N_k=2 full diagonalization/cell: {e_exact:.8f} hartree')
print(f'N_k=2 CCSD minus full diagonalization: {e_fock - e_exact:.2e} hartree')

# Decoupled cells: two electrons on two sites solved exactly.
h1 = np.array([[OFFSET, -HOP_IN], [-HOP_IN, -OFFSET]])
pair = np.kron(h1, np.eye(2)) + np.kron(np.eye(2), h1)
pair += np.diag([U_SITE, V_IN, V_IN, U_SITE])
one_cell = np.linalg.eigvalsh(pair)[0]
print(f'decoupled cells, exact one-cell energy: {one_cell:.8f} hartree')
previous = one_cell
for N in (2, 4):
    free = solve(N, hop_out=0.0, v_out=0.0)
    assert abs(free['ecc'] - one_cell) < 1e-9
    myci = ci.CISD(supercell_mean_field(free))
    myci.conv_tol, myci.max_cycle = 1e-11, 200
    myci.kernel()
    assert np.all(myci.converged)
    e_ci = myci.e_tot / N
    assert e_ci > previous + 1e-5
    previous = e_ci
    print(f"decoupled, N_k={N}: CCSD/cell {free['ecc']:.8f}, "
          f'CISD/cell {e_ci:.8f} hartree')

print('success')
```

Printed output:

```
Model parameters (hartree)
hopping in cell 0.10, between cells 0.04
site offset +/-0.03, on-site repulsion 0.20
neighbour repulsion in cell 0.08, between cells 0.05
N_k, E_HF/cell, E_corr/cell, E_CCSD/cell (hartree), |that(Gamma)|
1 -0.12011289 -0.00201548 -0.12212837 0.059292
2 -0.01891455 -0.00822924 -0.02714380 0.066624
3 -0.02563129 -0.00725642 -0.03288771 0.071128
4 -0.02453873 -0.00731552 -0.03185425 0.069658
5 -0.02473982 -0.00727776 -0.03201758 0.070147
6 -0.02469734 -0.00728438 -0.03198173 0.069999
7 -0.02470683 -0.00728213 -0.03198897 0.070044
8 -0.02470461 -0.00728267 -0.03198728 0.070030
E_CCSD/cell change from N_k=7 to 8: 1.68e-06 hartree
E_corr/cell at N_k=8: -0.19817 eV
E_CCSD/cell at N_k=8: -0.87042 eV
supercell amplitude |that|/N_k at Gamma: N_k=4 0.017415, N_k=8 0.008754
HF band gap at N_k=8: 0.20138 hartree
supercell CCSD, 2 cells: total -0.05428759, per cell -0.02714380 hartree
supercell CCSD, 3 cells: total -0.09866312, per cell -0.03288771 hartree
supercell CCSD, 4 cells: total -0.12741701, per cell -0.03185425 hartree
largest supercell single amplitude, N_k=4: 0.032176
smallest allowed |that|, N_k=4: 0.069658
largest forbidden |that|, N_k=4: 2e-16
N_k=4 doubles blocks: nonzero 64 of 256
N_k=4 block products: ladder 256, ring 256
N_k=4 unfactorized quadratic term 1024, ladder without symmetry 4096
N_k=5 blocks with G not zero (labels -2..2): 40 of 125
N_k=5 E_corr/cell without them: -0.00475152, with them: -0.00727776 hartree
N_k=2 Fock-space CCSD energy/cell: -0.02714380 hartree
N_k=2 largest projected residual: 3e-11 hartree
N_k=2 full diagonalization/cell: -0.02722681 hartree
N_k=2 CCSD minus full diagonalization: 8.30e-05 hartree
decoupled cells, exact one-cell energy: -0.07359073 hartree
decoupled, N_k=2: CCSD/cell -0.07359073, CISD/cell -0.07344479 hartree
decoupled, N_k=4: CCSD/cell -0.07359073, CISD/cell -0.07318176 hartree
success
```
